**Unfolded linewidth of a thermally displaced tight-binding ring versus the quasi-elastic Fan-Migdal width**

For a ring with hopping t − α(u_{n+1} − u_n) and frozen quantum-thermal displacements u of a harmonic chain (spring K, mass M, frequency ω_q, temperature T), the averaged unfolded line at phase k (0 < k < π, away from the band centre k = π/2, where the second-order width fails however small α is) has, to order α², the full width Γ_QE = 2[S(0)cos²k + S(2k)]/(t sin k), with S(q) = α²(ω_q/2K)coth(ω_q/2T), which is the Fan-Migdal width with ω_q dropped from the delta functions. The program asserts the thermal variance and Gaussian fourth moment, S(q) and the sampler against diagonalized force constants, the scattering and electron-phonon matrix elements, the unfolding weights against the translation projector, the exact moments, and the closed form against zone quadrature. It asserts that the full Fan-Migdal width matches Γ_QE for an empty band or heavy nuclei but is reduced by sech²(ω_{2k}/2T) in its backscattering part when the chemical potential equals ε_k. It unfolds 600 diagonalized rings of 240 sites, extracts the width from Σ = z − ε_k − 1/⟨G⟩ and from the FWHM, asserts the corrections w²G and 3w²/γ for the missing uniform strain (w² = 4cos²k S(0)/N, γ the half width), and treats a 24000-site ring through the resolvent. For the model parameters Γ_QE = 2.369×10⁻³ Ha (64.5 meV), the corrected supercell estimates are 2.45×10⁻³ and 2.47×10⁻³ Ha, and the long ring gives 1.024 Γ_QE. At a quarter of the coupling the sampled widths agree with the second-order sum at three k values. The root of the line's variance is 3.6 times Γ_QE, and the full Fan-Migdal width at the Fermi level is 0.626 Γ_QE.

## Verification by program

```python
# Result under test (Hartree atomic units; k, q are phases per cell):
# ring H = -sum_n (t - d_n)(|n+1><n| + h.c.), d_n = alpha (u_{n+1}-u_n), harmonic chain
# (spring K, mass M, w_q = 2 sqrt(K/M)|sin(q/2)|) with frozen thermal displacements u.
# For 0 < k < pi, away from the band centre k = pi/2 (where second order fails at any alpha),
# the unfolded, averaged line at k (eps_k = -2t cos k) has, to order alpha^2, full width
#   Gamma_QE = 2 [S(0) cos^2 k + S(2k)] / (t sin k),  S(q) = alpha^2 (w_q/2K) coth(w_q/2T),
# the Fan-Migdal width with w_q dropped from the delta functions.
# G = <k|(z-H)^-1|k>, Sigma = z - eps_k - 1/<G>, eta = broadening,
# w2 = 4 cos^2 k S(0)/N = variance of eps_k from the uniform strain absent in a fixed cell.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.linalg import solve_banded
from scipy.special import expit, voigt_profile

HA_MEV = 1e3 * pc['Hartree energy in eV'][0]
AU_FS = 1e15 * pc['atomic unit of time'][0]
t, a, M, K, alpha, TK, eta = 0.05, 5.0, 5.0e4, 0.05, 0.04, 300.0, 1.0e-3
T = TK * pc['kelvin-hartree relationship'][0]
k = 0.3 * np.pi
rng = np.random.default_rng(12345)

def eps(p): return -2 * t * np.cos(p)
def omega(q, m=M): return 2 * np.sqrt(K / m) * np.abs(np.sin(q / 2))
def S(q, al=alpha, m=M): return al**2 * omega(q, m) / (2 * K) / np.tanh(omega(q, m) / (2 * T))
def S0(al=alpha): return al**2 * T / K
def gamma_qe(p, al=alpha, m=M):
    return 2 * (S0(al) * np.cos(p)**2 + S(2 * p, al, m)) / (t * np.sin(p))
def amp_filter(N):
    w = omega(2 * np.pi * np.arange(1, N // 2 + 1) / N)
    return np.concatenate(([0.0], np.sqrt(1 / (2 * M * w * np.tanh(w / (2 * T))))))
def draw_stretch(N, filt):
    u = np.fft.irfft(np.fft.rfft(rng.standard_normal(N)) * filt, n=N)
    return np.roll(u, -1) - u
def bond_matrix(b):
    N = len(b); n = np.arange(N); m = np.zeros((N, N), dtype=b.dtype)
    m[n, (n + 1) % N] = b; m[(n + 1) % N, n] = b
    return m
def bloch(p, N): return np.exp(1j * p * np.arange(N)) / np.sqrt(N)
def resolvent(hop, z, b):
    N = len(hop); ab = np.zeros((3, N), complex)
    ab[0, 1:] = hop[:-1]; ab[1] = z; ab[2, :-1] = hop[:-1]
    rhs = np.zeros((N, 3), complex); rhs[:, 0] = b; rhs[0, 1] = 1; rhs[-1, 2] = 1
    s = solve_banded((1, 1), ab, rhs, check_finite=False)
    y, Z = s[:, 0], s[:, 1:]
    C = np.array([[0, hop[-1]], [hop[-1], 0]])
    x = y - Z @ np.linalg.solve(np.eye(2) + C @ Z[[0, -1]], C @ y[[0, -1]])
    return np.vdot(b, x)
def jackknife(blocks, est):
    nb = len(blocks); tot = blocks.sum(axis=0)
    loo = np.array([est((tot - b) / (nb - 1)) for b in blocks])
    return est(tot / nb), np.sqrt((nb - 1) * np.mean((loo - loo.mean())**2))
def fwhm(x, y):
    i = int(np.argmax(y)); h = y[i] / 2
    r = i + int(np.argmax(y[i:] < h)); l = i - int(np.argmax(y[i::-1] < h))
    xr = x[r - 1] + (x[r] - x[r - 1]) * (y[r - 1] - h) / (y[r - 1] - y[r])
    xl = x[l + 1] - (x[l + 1] - x[l]) * (y[l + 1] - h) / (y[l + 1] - y[l])
    return xr - xl
def born(p, z, N, al):
    q = 2 * np.pi * np.arange(1, N) / N
    return np.sum(4 * np.cos(p + q / 2)**2 * S(q, al) / (z - eps(p + q))) / N
def fan_migdal(m, mu, inelastic, nq=2**19, wd=2e-5):
    q = -np.pi + 2 * np.pi * (np.arange(nq) + 0.5) / nq
    w = omega(q, m); nb = 1 / np.expm1(w / T); e = eps(k + q)
    g2 = 4 * alpha**2 * (np.sin(k + q) - np.sin(k))**2 / (2 * m * w)
    f = 0.0 if mu is None else expit(-(e - mu) / T)
    dl = lambda x: np.exp(-0.5 * (x / wd)**2) / (wd * np.sqrt(2 * np.pi))
    s = w if inelastic else 0.0
    return 2 * np.pi * np.mean(g2 * ((nb + 1 - f) * dl(eps(k) - e - s) + (nb + f) * dl(eps(k) - e + s)))

# thermal oscillator: variance and Gaussian fourth moment from the number basis
wb = omega(2 * k); nn = np.arange(120)
x = np.diag(np.sqrt(nn[1:] / (2 * M * wb)), 1); x = x + x.T
pn = np.exp(-nn * wb / T); pn /= pn.sum()
x2 = pn @ np.diag(x @ x); x4 = pn @ np.diag(x @ x @ x @ x)
assert abs(x2 * 2 * M * wb * np.tanh(wb / (2 * T)) - 1) < 1e-10
assert abs(x4 / (3 * x2**2) - 1) < 1e-10

# covariance from diagonalized force constants vs sampler and vs S(q); vertices; projector
Ns = 20
lam, ev = np.linalg.eigh((2 * K * np.eye(Ns) - K * bond_matrix(np.ones(Ns))) / M)
wm = np.sqrt(lam[1:]); ev = ev[:, 1:]
C = (ev / (2 * M * wm * np.tanh(wm / (2 * T)))) @ ev.T
F = np.fft.irfft(np.fft.rfft(np.eye(Ns), axis=0) * amp_filter(Ns)[:, None], n=Ns, axis=0)
assert np.max(np.abs(F @ F.T - C)) < 1e-10 * np.max(C)
D = np.roll(np.eye(Ns), 1, axis=1) - np.eye(Ns)
d = alpha * draw_stretch(Ns, amp_filter(Ns))
for mq in range(1, Ns):
    q = 2 * np.pi * mq / Ns; b = bloch(q, Ns)
    assert abs(alpha**2 * np.vdot(b, D @ C @ D.T @ b).real / S(q) - 1) < 1e-9
    V = np.vdot(bloch(k + q, Ns), bond_matrix(d) @ bloch(k, Ns))
    assert abs(V - np.vdot(b, d) * np.exp(-0.5j * q) * 2 * np.cos(k + q / 2) / np.sqrt(Ns)) < 1e-14
    l0 = 1 / np.sqrt(2 * M * omega(q))
    g = np.sqrt(Ns) * np.vdot(bloch(k + q, Ns), bond_matrix(alpha * D @ (l0 * b)) @ bloch(k, Ns))
    assert abs(g - 2j * alpha * l0 * (np.sin(k + q) - np.sin(k))) < 1e-14
assert abs(S(1e-4) / S0() - 1) < 1e-6
E, U = np.linalg.eigh(bond_matrix(-(t - d)))
P = sum(np.exp(1j * k * m) * np.roll(np.eye(Ns), m, axis=0) for m in range(Ns)) / Ns
assert np.allclose(P @ bloch(k, Ns), bloch(k, Ns), atol=1e-13)
assert np.allclose(np.diag(U.T @ P @ U).real, np.abs(bloch(k, Ns).conj() @ U)**2, atol=1e-13)
E, U = np.linalg.eigh(bond_matrix(-t * np.ones(Ns)))
W = np.abs(bloch(k, Ns).conj() @ U)**2
assert abs(W[np.abs(E - eps(k)) < 1e-10].sum() - 1) < 1e-12

# closed form vs zone quadrature; inelastic and Pauli-blocked Fan-Migdal
GQ = gamma_qe(k); v = 2 * t * np.sin(k); xb = wb / (2 * T)
Gf = 2 * S0() * np.cos(k)**2 / (t * np.sin(k)); Gb = 2 * S(2 * k) / (t * np.sin(k))
Gcl = 2 * S0() * (1 + np.cos(k)**2) / (t * np.sin(k))
q_el = fan_migdal(M, eps(k), False); f_empty = fan_migdal(M, None, True)
f_mu = fan_migdal(M, eps(k), True); f_mu_pred = Gf + Gb / np.cosh(xb)**2
f_heavy = fan_migdal(100 * M, eps(k), True); q_heavy = gamma_qe(k, m=100 * M)
assert abs(q_el / GQ - 1) < 1e-5
assert abs(f_empty / GQ - 1) < 3e-3
assert abs(f_mu / f_mu_pred - 1) < 5e-3 and f_mu < 0.8 * GQ
assert abs(f_heavy / q_heavy - 1) < 1e-2

# diagonalize and unfold displaced supercells
N, nblk, per = 240, 20, 30
filt = amp_filter(N); bk = bloch(k, N)
grid = eps(k) + np.linspace(-8e-3, 8e-3, 401); z0 = eps(k) + 1j * eta
Gblk = np.zeros((nblk, grid.size), complex); m2 = np.zeros(nblk)
for ib in range(nblk):
    for ic in range(per):
        hop = t - alpha * draw_stretch(N, filt)
        E, U = np.linalg.eigh(bond_matrix(-hop))
        W = np.abs(bk.conj() @ U)**2
        assert abs(W.sum() - 1) < 1e-11 and abs(W @ E - eps(k)) < 1e-12
        Gc = (1 / (grid[:, None] + 1j * eta - E[None, :])) @ W
        if ic == 0:
            assert abs(resolvent(hop, z0, bk) / Gc[200] - 1) < 1e-9
        Gblk[ib] += Gc / per; m2[ib] += W @ (E - eps(k))**2 / per
qs = 2 * np.pi * np.arange(1, N) / N
mu2 = np.sum(4 * np.cos(k + qs / 2)**2 * S(qs)) / N
m2a, m2e = m2.mean(), m2.std(ddof=1) / np.sqrt(nblk)
assert abs(m2a - mu2) < 4 * m2e and m2e < 0.01 * mu2
w2 = 4 * np.cos(k)**2 * S0() / N
Gav = Gblk.mean(axis=0); G0 = Gav[200]; Sig = z0 - eps(k) - 1 / G0
width = fwhm(grid, -Gav.imag); peak = grid[np.argmax(-Gav.imag)] - eps(k)
GS, GSe = jackknife(Gblk, lambda g: -2 * (z0 - eps(k) - 1 / g[200] + w2 * g[200]).imag)
GW, GWe = jackknife(Gblk, lambda g: fwhm(grid, -g.imag) - 2 * eta + 6 * w2 / fwhm(grid, -g.imag))
# allowance of 4-5 percent: neglected order alpha^4, a few times S/t^2
assert abs(GS - GQ) < 0.04 * GQ + 4 * GSe and GSe < 0.03 * GQ
assert abs(GW - GQ) < 0.05 * GQ + 4 * GWe and GWe < 0.05 * GQ

# missing uniform strain: explicit average (3-point Gauss-Hermite) vs w2*G; Voigt width
sd = np.sqrt(3 * S0() / N); Gfix = 0j; Gfull = 0j; ns = 2000
for _ in range(ns):
    hop = t - alpha * draw_stretch(N, filt)
    g0 = resolvent(hop, z0, bk); Gfix += g0 / ns
    Gfull += (4 * g0 + resolvent(hop + sd, z0, bk) + resolvent(hop - sd, z0, bk)) / (6 * ns)
dSig = 1 / Gfix - 1 / Gfull
assert abs(dSig / (w2 * Gfix) - 1) < 0.2   # next order is about 2 w2/gamma^2
gam = eta + GQ / 2; xv = np.linspace(-4 * gam, 4 * gam, 20001)
dV = fwhm(xv, voigt_profile(xv, np.sqrt(w2), gam)) - 2 * gam
assert abs(dV / (3 * w2 / gam) - 1) < 0.12

# long ring through the resolvent: working coupling and weak coupling
NL = 24000; fL = amp_filter(NL); aw = alpha / 4
ks = np.array([0.2, 0.3, 0.4]) * np.pi; bs = [bloch(p, NL) for p in ks]
GL = np.zeros(nblk, complex); Gw = np.zeros((nblk, 3), complex); perL = 12
for ib in range(nblk):
    for _ in range(perL):
        s = draw_stretch(NL, fL)
        GL[ib] += resolvent(t - alpha * s, z0, bs[1]) / perL
        for j, p in enumerate(ks):
            Gw[ib, j] += resolvent(t - aw * s, eps(p) + 1j * eta, bs[j]) / perL
GN, GNe = jackknife(GL, lambda g: -2 * (1j * eta - 1 / g + w2 * N / NL * g).imag)
assert abs(GN - GQ) < 0.04 * GQ + 4 * GNe and GNe < 0.01 * GQ
assert GN - Gb > 0.1 * GQ and GN - Gcl > 0.08 * GQ
weak = []
for j, p in enumerate(ks):
    val, err = jackknife(Gw[:, j], lambda g: -2 * (1j * eta - 1 / g).imag)
    bo = -2 * born(p, eps(p) + 1j * eta, NL, aw).imag
    assert abs(val - bo) < 4 * err + 0.01 * bo and err < 0.01 * bo
    assert abs(bo / gamma_qe(p, aw) - 1) < 0.01
    weak.append((p / np.pi, val, err, bo, gamma_qe(p, aw)))

print(f"t = {t} Ha, a = {a} bohr, M = {M:.0f} m_e, K = {K} Ha/bohr^2")
print(f"alpha = {alpha} Ha/bohr, T = {TK} K, kT = {T:.5e} Ha, eta = {eta} Ha")
print(f"k = {k/np.pi:.1f} pi: sin k = {np.sin(k):.5f}, cos^2 k = {np.cos(k)**2:.5f}")
print(f"eps_k = {eps(k):.6f} Ha, v = {v:.6f} Ha*cell = {v*a:.5f} Ha*bohr")
print(f"w_max = {omega(np.pi):.4e} Ha, w_2k = {wb:.5e} Ha, x = w_2k/2T = {xb:.5f}")
print(f"x coth x = {xb/np.tanh(xb):.5f}, sech^2 x = {1/np.cosh(xb)**2:.5f}")
print(f"S(0) = {S0():.5e} Ha^2, S(2k) = {S(2*k):.5e} Ha^2, S(2k)/t^2 = {S(2*k)/t**2:.4f}")
print(f"forward part = {Gf:.5e} Ha, backward part = {Gb:.5e} Ha")
print(f"Gamma_QE = {GQ:.5e} Ha = {GQ*HA_MEV:.2f} meV, Gamma_QE/t = {GQ/t:.4f}")
print(f"lifetime 1/Gamma = {AU_FS/GQ:.2f} fs, v/Gamma = {v/GQ:.1f} cells = {v*a/GQ:.0f} bohr")
print(f"classical-nuclei value = {Gcl:.5e} Ha")
print(f"quasi-elastic zone quadrature = {q_el:.5e} Ha")
print(f"full Fan-Migdal, empty band = {f_empty:.5e} Ha, ratio to QE = {f_empty/GQ:.5f}")
print(f"full Fan-Migdal, mu = eps_k = {f_mu:.5e} Ha, ratio to QE = {f_mu/GQ:.4f}")
print(f"  sech^2 estimate = {f_mu_pred:.5e} Ha")
print(f"mass 100 M, mu = eps_k: full = {f_heavy:.5e} Ha, QE = {q_heavy:.5e} Ha")
print(f"supercell N = {N}, configurations = {nblk*per}, blocks = {nblk}")
print(f"level spacing 2 pi v/N = {2*np.pi*v/N:.4e} Ha, gamma = eta+Gamma/2 = {gam:.4e} Ha")
print(f"winding factor for a ring free to stretch, exp(-N gamma/v) = {np.exp(-N*gam/v):.2e}")
print(f"variance sampled = {m2a:.4e} +- {m2e:.1e} Ha^2, formula = {mu2:.4e} Ha^2")
print(f"sqrt(variance) = {np.sqrt(mu2):.4e} Ha, ratio to Gamma_QE = {np.sqrt(mu2)/GQ:.2f}")
print(f"<G(eps_k+i eta)> = {G0.real:.2f} {G0.imag:+.2f}i 1/Ha")
print(f"Sigma fixed cell = {Sig.real:.4e} {Sig.imag:+.4e}i Ha")
print(f"-2 Im Sigma, uncorrected = {-2*Sig.imag:.4e} Ha")
print(f"w2 = {w2:.4e} Ha^2, -2 Im(w2 G) = {-2*w2*G0.imag:.3e} Ha")
print(f"Gamma_Sigma = {GS:.4e} +- {GSe:.1e} Ha = {GS*HA_MEV:.1f} meV, ratio = {GS/GQ:.3f}")
print(f"FWHM of A = {width:.4e} Ha, peak - eps_k = {peak:.2e} Ha")
print(f"FWHM - 2 eta = {width-2*eta:.4e} Ha, 3 w2/(FWHM/2) = {6*w2/width:.3e} Ha")
print(f"Gamma_W = {GW:.4e} +- {GWe:.1e} Ha = {GW*HA_MEV:.1f} meV, ratio = {GW/GQ:.3f}")
print(f"strain test ({ns} conf.): -2 Im dSigma = {-2*dSig.imag:.3e} Ha")
print(f"  predicted -2 Im(w2 G) = {-2*w2*Gfix.imag:.3e} Ha")
print(f"Voigt FWHM increase = {dV:.3e} Ha, 3 w2/gamma = {3*w2/gam:.3e} Ha")
print(f"long ring N = {NL}, configurations = {nblk*perL}")
print(f"Gamma_Sigma = {GN:.4e} +- {GNe:.1e} Ha = {GN*HA_MEV:.1f} meV, ratio = {GN/GQ:.4f}")
print(f"weak coupling alpha = {aw} Ha/bohr, widths in Ha:")
for p, val, err, bo, qe in weak:
    print(f"  k = {p:.1f} pi: sampled {val:.4e} +- {err:.1e}, Born {bo:.4e}, QE {qe:.4e}")
print("success")
```

Output:

```
t = 0.05 Ha, a = 5.0 bohr, M = 50000 m_e, K = 0.05 Ha/bohr^2
alpha = 0.04 Ha/bohr, T = 300.0 K, kT = 9.50043e-04 Ha, eta = 0.001 Ha
k = 0.3 pi: sin k = 0.80902, cos^2 k = 0.34549
eps_k = -0.058779 Ha, v = 0.080902 Ha*cell = 0.40451 Ha*bohr
w_max = 2.0000e-03 Ha, w_2k = 1.61803e-03 Ha, x = w_2k/2T = 0.85156
x coth x = 1.23078, sech^2 x = 0.52130
S(0) = 3.04014e-05 Ha^2, S(2k) = 3.74175e-05 Ha^2, S(2k)/t^2 = 0.0150
forward part = 5.19318e-04 Ha, backward part = 1.85003e-03 Ha
Gamma_QE = 2.36934e-03 Ha = 64.47 meV, Gamma_QE/t = 0.0474
lifetime 1/Gamma = 10.21 fs, v/Gamma = 34.1 cells = 171 bohr
classical-nuclei value = 2.02245e-03 Ha
quasi-elastic zone quadrature = 2.36934e-03 Ha
full Fan-Migdal, empty band = 2.36947e-03 Ha, ratio to QE = 1.00005
full Fan-Migdal, mu = eps_k = 1.48400e-03 Ha, ratio to QE = 0.6263
  sech^2 estimate = 1.48373e-03 Ha
mass 100 M, mu = eps_k: full = 2.01521e-03 Ha, QE = 2.02608e-03 Ha
supercell N = 240, configurations = 600, blocks = 20
level spacing 2 pi v/N = 2.1180e-03 Ha, gamma = eta+Gamma/2 = 2.1847e-03 Ha
winding factor for a ring free to stretch, exp(-N gamma/v) = 1.53e-03
variance sampled = 7.2630e-05 +- 2.6e-07 Ha^2, formula = 7.2901e-05 Ha^2
sqrt(variance) = 8.5382e-03 Ha, ratio to Gamma_QE = 3.60
<G(eps_k+i eta)> = -60.94 -458.18i 1/Ha
Sigma fixed cell = 2.8525e-04 -1.1446e-03i Ha
-2 Im Sigma, uncorrected = 2.2892e-03 Ha
w2 = 1.7506e-07 Ha^2, -2 Im(w2 G) = 1.604e-04 Ha
Gamma_Sigma = 2.4496e-03 +- 3.8e-05 Ha = 66.7 meV, ratio = 1.034
FWHM of A = 4.2175e-03 Ha, peak - eps_k = 2.80e-04 Ha
FWHM - 2 eta = 2.2175e-03 Ha, 3 w2/(FWHM/2) = 2.490e-04 Ha
Gamma_W = 2.4665e-03 +- 5.7e-05 Ha = 67.1 meV, ratio = 1.041
strain test (2000 conf.): -2 Im dSigma = 1.554e-04 Ha
  predicted -2 Im(w2 G) = 1.624e-04 Ha
Voigt FWHM increase = 2.269e-04 Ha, 3 w2/gamma = 2.404e-04 Ha
long ring N = 24000, configurations = 240
Gamma_Sigma = 2.4261e-03 +- 6.8e-06 Ha = 66.0 meV, ratio = 1.0240
weak coupling alpha = 0.01 Ha/bohr, widths in Ha:
  k = 0.2 pi: sampled 2.3013e-04 +- 7.4e-07, Born 2.2924e-04, QE 2.3003e-04
  k = 0.3 pi: sampled 1.4791e-04 +- 4.6e-07, Born 1.4770e-04, QE 1.4808e-04
  k = 0.4 pi: sampled 1.1258e-04 +- 2.9e-07, Born 1.1242e-04, QE 1.1261e-04
success
```
